# Conductance peak of a uniform continuum of MOS interface traps, part 2

Traps at the oxide interface of a metal-oxide-semiconductor (MOS) capacitor cause an energy loss that depends on frequency. The parallel conductance $G_p$ divided by the angular frequency $\omega$ passes through a maximum. Its height gives the number of traps and its position their speed.

The semiconductor is n-type and biased in depletion. Charges, currents, capacitances and conductances are per unit area. Small oscillating quantities carry $e^{i\omega t}$, so a capacitance $C$ has admittance $+i\omega C$. The surface potential $\psi$ is measured from the bulk and is positive when it attracts electrons. The thermal energy is $kT$, the Fermi energy $E_F$ and the semiconductor permittivity $\varepsilon$; $\phi_s$ is the surface value of the band bending $\phi$.

The derivation assumed that:

1. the oscillation of $\psi$ is small compared with $kT$;
2. the free electrons are nondegenerate and in equilibrium with the bulk;
3. traps exchange electrons only with the conduction band at the interface;
4. the trap density $D_{it}$ and capture coefficient $c$ are constant over the energies that matter, and both band edges lie many $kT$ from $E_F$;
5. $\psi$ is the same over the whole area.

With surface electron density $n_s$, the capture time of an empty trap and the scaled frequency are

$$
\tau=\frac{1}{c\,n_s},\qquad x=\omega\tau .
$$

In atomic units $n_s$ is proportional to $e^{\psi/kT}$; with the elementary charge written out, the exponent is $e\psi/kT$.

A single level with static capacitance $C_1$ and relaxation time $\tau_1$ has

$$
\frac{G_1}{\omega}=C_1\frac{\omega\tau_1}{1+\omega^2\tau_1^2},
$$

with maximum $C_1/2$ at $\omega\tau_1=1$. For the uniform continuum, with static capacitance $C_{it}=e^2D_{it}$, the theorem gives

$$
\frac{G_p}{\omega}=C_{it}\,\frac{\ln(1+x^2)}{2x},
$$

with one maximum, at $x_*=1.980$ and of height $0.4024\,C_{it}$. The capacitance of the traps is

$$
C_t(\omega)=C_{it}\frac{\arctan x}{x}.
$$

These formulas were also tested against nonlinear rate equations driven in time.

## Width, oxide correction and a worked capacitor

The second half uses the following symbols and results. The capture time of an empty trap is $\tau=1/(c\,n_s)$, with capture coefficient $c$ and surface electron density $n_s$, and $x=\omega\tau$. A level of occupation $f$ relaxes in the time $\tau f$. The trap density per area and energy is $D_{it}$, the static trap capacitance is $C_{it}=e^2D_{it}$, and

$$
\frac{G_p}{\omega}=C_{it}\,g(x),\quad
g(x)=\frac{\ln(1+x^2)}{2x},\quad
C_t=C_{it}\frac{\arctan x}{x}.
$$

The maximum is $g(x_*)=0.4024$ at $x_*=1.980$. The charge $e$ is written out from here on, since engineering units follow. If $D_{it}$ is given per eV, one factor $e$ converts eV to volts, and $C_{it}$ is numerically $e$ in coulombs times $D_{it}$.

*Lemma 4 (area and height).* For any collection of levels responding in parallel to one surface potential, with total static capacitance $C$,

$$
\int_0^\infty\frac{G_p}{\omega}\,\frac{d\omega}{\omega}=\frac{\pi}{2}C,
\qquad \frac{G_p}{\omega}\le\frac C2 .
$$

*Proof.* One level with capacitance $C_1$ and time $\tau_1$ has $G_1/\omega=C_1y/(1+y^2)$, where $y=\omega\tau_1$. Since $d\omega/\omega=dy/y$, its area is

$$
C_1\int_0^\infty\frac{dy}{1+y^2}=\frac\pi2C_1 .
$$

The time has dropped out, so areas add as capacitances do. Each level also obeys $G_1/\omega\le C_1/2$, and addition gives the bound. Equality requires every level to peak at the same frequency. $\square$

For the uniform continuum the area can be checked by partial integration:

$$
\int_0^\infty\frac{\ln(1+x^2)}{2x^2}\,dx
=\left[-\frac{\ln(1+x^2)}{2x}\right]_0^\infty
+\int_0^\infty\frac{dx}{1+x^2}=\frac\pi2 .
$$

The bracket vanishes at both ends. The height 0.402 is below one half because the relaxation times are spread, while the area per unit of capacitance is unchanged.

*Remark (width).* The continuum curve falls to half its height at $x=0.440$ and $x=12.6$, a frequency ratio of 28.7. For one level the half-height condition is $y/(1+y^2)=1/4$, or $y^2-4y+1=0$. Its roots are $2\pm\sqrt3$, with ratio $(2+\sqrt3)^2=13.9$. A corrected curve whose ratio lies well below or well above 28.7 does not fit the uniform continuum. The ratio alone does not tell why.

*Lemma 5 (removing the oxide).* Let the measured admittance be $Y_m=G_m+i\omega C_m$, and let the oxide capacitance $C_{ox}$ be in series with the semiconductor. Then

$$
\frac{G_p}{\omega}=
\frac{\omega C_{ox}^2G_m}{G_m^2+\omega^2(C_{ox}-C_m)^2}.
$$

*Proof.* The depletion layer, with capacitance $C_D$, and the traps see the same surface potential. The semiconductor admittance is $Y_s=G_p+i\omega(C_D+C_t)$. Impedances in series add, $1/Y_m=1/(i\omega C_{ox})+1/Y_s$, so

$$
Y_s=\frac{i\omega C_{ox}Y_m}{i\omega C_{ox}-Y_m}.
$$

The denominator is $-G_m+ia$ with $a=\omega(C_{ox}-C_m)$. Multiply numerator and denominator by its conjugate $-G_m-ia$. The denominator becomes $G_m^2+a^2$. In the numerator,

$$
(G_m+i\omega C_m)(-G_m-ia)
=-G_m^2+\omega C_ma-iG_m(a+\omega C_m),
$$

and $a+\omega C_m=\omega C_{ox}$. Multiplied by $i\omega C_{ox}$, the imaginary term gives the real part $\omega^2C_{ox}^2G_m$. Division by $G_m^2+a^2$ and then by $\omega$ gives the result. $\square$

*Remark (the raw peak is displaced).* Solving the series circuit in the other direction, with $C_p=C_D+C_t$ and $q=G_p/\omega$, gives

$$
\frac{G_m}{\omega}=
\frac{C_{ox}^2\,q}{(C_{ox}+C_p)^2+q^2}.
$$

Where $q$ is greatest its derivative is zero, but $C_p$ is still falling with frequency: $\arctan x/x=\int_0^1df/(1+x^2f^2)$ decreases with $x$. The denominator therefore still falls, and $G_m/\omega$ still rises.

It also rises at all lower frequencies. There $q$ increases and $C_p$ decreases. The fall of $C_p$ raises the fraction, and so does the growth of $q$ as long as $q<C_{ox}+C_p$, because the derivative of the fraction with respect to $q$ has the sign of $(C_{ox}+C_p)^2-q^2$. This condition holds because $q<C_t$: the difference $\arctan x-\frac12\ln(1+x^2)$ starts from zero, has the derivative $(1-x)/(1+x^2)$, and so rises up to $x=1$ and then falls, but it is still 0.31 at $x_*$. The maximum of $G_m/\omega$ therefore lies at a higher frequency than that of $q$. The factors 1.98 and 0.402 belong to the corrected curve, not to the raw one.

*Worked example.* Take a 4H-SiC/SiO$_2$ capacitor at 300 K, where $kT=0.02585$ eV. The oxide is 50 nm thick, the donor density is $10^{16}$ cm$^{-3}$, and $D_{it}=10^{12}$ cm$^{-2}$ eV$^{-1}$. The capture cross section is $\sigma=10^{-16}$ cm$^2$. The gate bias places the Fermi energy 0.35 eV below the conduction band at the interface.

With three conduction valleys and rough electron masses of 0.6, 0.3 and 0.3, the effective density of band states is $N_c=1.75\times10^{19}$ cm$^{-3}$. The surface electron density is

$$
n_s=N_ce^{-0.35/0.02585}=2.31\times10^{13}\ \mathrm{cm^{-3}} .
$$

The capture coefficient is $c=\sigma\bar v$, with mean speed $\bar v=1.75\times10^7$ cm/s. Hence

$$
\tau=\frac{1}{10^{-16}\times1.75\times10^7\times2.308\times10^{13}}
\ \mathrm{s}=24.8\ \mathrm{\mu s},
$$

and the corrected peak lies at $1.980/(2\pi\tau)=12.7$ kHz.

The trap capacitance is $1.602\times10^{-19}\times10^{12}$ F/cm$^2$, or 160.2 nF/cm$^2$. The oxide, with relative permittivity 3.9, has $C_{ox}=69.06$ nF/cm$^2$.

The depletion capacitance follows from the Poisson equation. Let $\phi$ be the upward band bending in volts. With ionized donors of density $N_D$, the charge density is $\rho=eN_D(1-e^{-e\phi/kT})$, and $\phi''=\rho/\varepsilon$. Multiplying by $\phi'$ and integrating from the bulk, where $\phi'=0$, gives $\phi'^2=(2/\varepsilon)\int_0^{\phi_s}\rho\,d\phi$ at the surface. The layer charge has magnitude $Q=\varepsilon|\phi'|$. Differentiation of $Q^2=2\varepsilon\int_0^{\phi_s}\rho\,d\phi$ gives

$$
C_D=\frac{dQ}{d\phi_s}=\frac{\varepsilon\rho(\phi_s)}{Q}.
$$

In the bulk the Fermi energy lies $kT\ln(N_c/N_D)=0.193$ eV below the band, so the bending is $0.350-0.193=0.157$ eV. With relative permittivity 9.7 the result is $C_D=72.26$ nF/cm$^2$. The digits belong to the model. The value 9.7 holds for a field perpendicular to the $c$ axis; on the usual (0001) face the field lies along $c$, where the permittivity is about 10 to 10.3, and a few per cent of the nitrogen donors in the bulk are not ionized. Together these raise $C_D$ by up to 4 per cent, which changes $C_m$ and $G_m$ but not the corrected loss.

A simulated measurement at the frequency of the corrected peak gives $C_m=49.87$ and $G_m/\omega=5.366$ nF/cm$^2$. Lemma 5, with numerator and denominator divided by $\omega^2$, gives

$$
\frac{G_p}{\omega}=
\frac{69.06^2\times5.366}{5.366^2+(69.06-49.87)^2}
=64.5\ \mathrm{nF/cm^2}.
$$

The trap density is recovered from the height:

$$
D_{it}=\frac{64.5\times10^{-9}}{0.4024\times1.602\times10^{-19}}
=1.0\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}} .
$$

This shows that the inversion is consistent with the model. It is not evidence that a real interface obeys the model. The raw $G_m/\omega$ peaks at $x=5.33$, well above 1.98, as the remark on displacement requires.

The correction also amplifies errors in $C_{ox}$. At fixed frequency and fixed measured values, differentiating the logarithm of Lemma 5 gives the relative sensitivity

$$
\frac{\partial\ln(G_p/\omega)}{\partial\ln C_{ox}}
=2-\frac{2C_{ox}(C_{ox}-C_m)}{(G_m/\omega)^2+(C_{ox}-C_m)^2}
\approx-4.7 .
$$

An oxide capacitance 1 per cent too high therefore lowers the inferred loss by between 4 and 5 per cent in this example.

*Where the assumptions bend.* Charges in and near the oxide make the surface potential vary from place to place. Suppose that it has a Gaussian spread of $1.5\,kT/e$, a chosen value, and that the trap admittances of the patches may be averaged. Since $\tau$ varies as $e^{-e\psi/kT}$, its logarithm has a standard deviation of 1.5. The averaged peak moves to $x=2.34$, with $\tau$ taken at the mean potential, and its height falls to $0.277\,C_{it}$. By Lemma 4 the area is unchanged. Division by 0.402 would give $0.277/0.402=0.69$ of the true trap density, an error of 31 per cent. The factor 0.402 thus loses its justification when the width of the corrected curve disagrees with the uniform-potential result. It may then be far off, as here, or nearly right by accident, as for the rising trap density treated next. Agreement in width is necessary but does not prove that the assumptions hold: a potential spread widens the curve, a cross section falling towards the band narrows it, and the two can compensate. The time read from such a curve can then be wrong even if the trap density is constant. If the trap density also varies with energy, the density read from the curve can be wrong too.

Next let $D_{it}$ rise towards the conduction band by a factor $e^1$ per 0.1 eV, with its value at $E_F$ held fixed. The faster levels then count more, and the peak moves to $x=2.70$. The height, 0.401 of the capacitance defined by $D_{it}(E_F)$, hardly changes for this slope, although the half-height frequency ratio grows from 28.7 to 44. The agreement does not survive a steeper rise: the height is 0.44 for a factor $e^1$ per 0.06 eV and 0.57 for a factor $e^1$ per 0.04 eV. For 0.1 eV the inferred density is good, but the time obtained with 1.98 is $1.98/2.70=0.73$ of the true one.

If instead the cross section falls towards the band at the same rate, with its value at $E_F$ held fixed, the peak lies at $x=2.37$ and its height is $0.455\,C_{it}$. The density is then overestimated by 13 per cent. The static capacitance has not changed, and the height remains below the bound of one half.

Traps inside the oxide are reached by tunnelling. At depth $z$ their capture time is taken as $\tau e^{2\kappa z}$, where $\kappa$ is the decay constant of the electron wave. Let their density per volume and energy be $N_b$. Neglecting the potential drop between them and the interface, and using $x'=xe^{2\kappa z}$, their loss is

$$
e^2N_b\int_0^\infty g(xe^{2\kappa z})\,dz
=\frac{e^2N_b}{2\kappa}\int_x^\infty\frac{g(x')}{x'}\,dx' .
$$

The partial integration used for the area turns the last integral into $\pi/2-\arctan x+g(x)$, which is 0.870 at $x_*$. For a barrier of 3.05 eV and an oxide mass of 0.4, each decade of time corresponds to 0.20 nm of depth, so $1/(2\kappa)=0.088$ nm. With the chosen value $N_b=10^{19}$ cm$^{-3}$ eV$^{-1}$, the added loss at $x_*$ is 19 per cent of the interface loss.

The other effects are smaller here. A gate signal of amplitude 20 mV produces 5.8 mV at the surface. If the surface potential remains sinusoidal, the loss at $x_*$ changes by $-0.4$ per cent; in the full circuit, where only the gate voltage is sinusoidal, the corrected loss changes by about $-0.6$ per cent. A 10 µm epilayer with mobility 900 cm$^2$/Vs adds $3\times10^{-5}$ of the measured loss; substrate and contacts are left out of this estimate. The direction-dependent mass raises the mean speed by 2 per cent, which shortens $\tau$ equally. Degeneracy is negligible, since $n_s/N_c=1.3\times10^{-6}$, and the static response lost beyond the band edge is the same small fraction. For a trap at the Fermi energy, and with the same cross section and mean speed assumed for holes, hole emission is slower than electron capture by some 43 powers of ten. The depletion charge alone gives an oxide field of 0.055 MV/cm, far below breakdown at roughly 10 MV/cm.

Temperature matters for the choice of instrument. At 450 K, with the Fermi energy still 0.35 eV below the band and the same cross section, the peak lies at 2.6 MHz instead of 12.7 kHz. The main cause is the exponential growth of $n_s$. At this temperature the same Fermi position leaves a band bending of only about $1\,kT$, so the capacitor is close to flat band and barely in depletion. An instrument limited to 1 MHz would miss the maximum; a bias giving stronger depletion would bring it back into range.

*Beside a real device.* The oxide thickness, doping and temperature are ordinary for 4H-SiC test capacitors. The trap density is a rough value, towards the high side for a well-annealed oxide at this depth below the band. Cross sections inferred for such interfaces differ by orders of magnitude, and at fixed $n_s$ the peak frequency scales in proportion to them, so 12.7 kHz is a property of the chosen parameters. Real interfaces break the assumption of a uniform surface potential, and their trap density generally rises towards the conduction band. Of the effects sized above, the chosen potential spread lowers the inferred density most, by 31 per cent. The steepest rise in trap density, a factor $e^1$ per 0.04 eV, changes it more, giving a value 42 per cent above $D_{it}(E_F)$. The numerical output lists the remaining values.

## Computed results

```
Largest error, driven rate equations: 1.2e-05
Largest error, energy sum: 1.5e-14
Shift on halving energy step: 7.1e-14
Peak position omega*tau: 1.98029
Peak height / C_it: 0.402371
Area over ln(omega) / C_it: 1.5708
Lower half-height omega*tau: 0.4402
Upper half-height omega*tau: 12.62
Half-height frequency ratio: 28.66
Peak share of levels within 3 kT: 0.9464
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Input D_it: 1e+12 cm^-2 eV^-1
Capture cross section: 1e-16 cm2
Surface Fermi level below band: 0.35 eV
Donor density: 1e+16 cm^-3
Oxide thickness: 50 nm
Conduction-band density: 1.749e+19 cm^-3
Mean electron speed: 1.75e+07 cm/s
Surface electron density: 2.308e+13 cm^-3
Band bending: 0.157 eV
Capture time tau: 24.76 us
Peak frequency: 12.73 kHz
C_it: 160.2 nF/cm2
Oxide capacitance: 69.06 nF/cm2
Depletion capacitance: 72.26 nF/cm2
Measured C at Gp/omega peak: 49.87 nF/cm2
Measured G/omega there: 5.366 nF/cm2
Corrected Gp/omega peak: 64.47 nF/cm2
Recovered D_it: 1e+12 cm^-2 eV^-1
Raw G/omega peak at omega*tau: 5.333
Fluctuation width chosen: 1.5 kT
Fluctuations: peak omega*tau: 2.34
Fluctuations: height / C_it: 0.2772
Energy per factor e, both slopes: 0.1 eV
D_it slope: peak omega*tau: 2.699
D_it slope: height / C_it: 0.4008
Cross-section slope: omega*tau: 2.371
Cross-section slope: height / C_it: 0.4546
Border-trap density chosen: 1e+19 cm^-3 eV^-1
Tunnel depth per decade of time: 0.2035 nm
Border-trap loss / interface loss: 0.191
Gate signal amplitude: 20 mV
Surface signal amplitude: 5.77 mV
Height change from amplitude: -0.44 %
Epilayer series resistance: 0.0006935 ohm cm2
Its added loss / measured loss: 2.57e-05
Anisotropic / isotropic mean speed: 1.02
Degeneracy measure n_s/N_c: 1.32e-06
Response lost past band edge: 1.32e-06
Hole emission rate times tau: 1.1e-43
Oxide field from depletion charge: 0.05502 MV/cm
Peak frequency at 450 K: 2611 kHz
```
